# Tunnelling polarization from four points of a Zeeman-split superconducting spectrum: test program

```python
# Result under test: the Meservey-Tedrow four-point formula
#   P = [(s4-s2)-(s1-s3)] / [(s4-s2)+(s1-s3)]
# with s1=G(-x-h), s2=G(-x+h), s3=G(x-h), s4=G(x+h) returns the tunnelling
# polarization P exactly at any temperature if spins do not mix in the superconductor.
# G: conductance over its normal-state value; h: Zeeman energy (Bohr magneton * field);
# x: free reading energy; V: chemical potential of the ferromagnet above that of the
# superconductor. Majority moments lie along the field. Energies in meV.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

KB = const.physical_constants["Boltzmann constant in eV/K"][0] * 1e3
MUB = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
GAP0, FIELD, TEMP, P_TRUE = 0.30, 2.5, 0.4, 0.40
H = MUB * FIELD

# Quasiparticle energy = gap*cosh(t) removes the square-root singularity.
T_GRID = np.linspace(0.0, 4.5, 601)
WEIGHT = np.full(T_GRID.size, T_GRID[1])
WEIGHT[0] *= 0.5
WEIGHT[-1] *= 0.5


def solve_gap(kt):
    """Gap at temperature kt in the Zeeman field H."""
    def mismatch(gap):
        e = gap * np.cosh(T_GRID)
        occupied = expit(-(e - H) / kt) + expit(-(e + H) / kt)
        return np.log(GAP0 / gap) - np.sum(WEIGHT * occupied)
    return brentq(mismatch, 0.5 * GAP0, GAP0, xtol=1e-13)


def kernel(v, gap, kt):
    """Thermally broadened BCS density of states without Zeeman splitting."""
    e = gap * np.cosh(T_GRID)
    v = np.asarray(v, dtype=float)[..., None]

    def thermal(y):
        return expit(y / kt) * expit(-y / kt) / kt
    return np.sum(WEIGHT * e * (thermal(e - v) + thermal(e + v)), axis=-1)


def make_conductance(pol, gap, kt):
    """Conductance as the numerical derivative of the spin-resolved current."""
    e = gap * np.cosh(T_GRID)

    def current(v):
        v = np.asarray(v, dtype=float)[..., None]
        total = 0.0
        for share, shift in (((1 + pol) / 2, -H), ((1 - pol) / 2, H)):
            for branch in (1, -1):
                level = branch * e + shift
                flow = expit(-(level - v) / kt) - expit(-level / kt)
                total = total + share * np.sum(WEIGHT * e * flow, axis=-1)
        return total

    def conductance(v):
        v = np.asarray(v, dtype=float)
        s = 1e-3
        near = current(v + s) - current(v - s)
        far = current(v + 2 * s) - current(v - 2 * s)
        return (8 * near - far) / (12 * s)
    return conductance


def four_point(s1, s2, s3, s4):
    u, w = s4 - s2, s1 - s3
    return (u - w) / (u + w)


def read_symmetric(g, x, half_split, offset=0.0):
    points = np.array([-x - half_split, -x + half_split,
                       x - half_split, x + half_split]) + offset
    return four_point(*g(points))


def find_maxima(function, low, high, count):
    grid = np.linspace(low, high, count)
    y = function(grid)
    found = []
    for i in range(1, count - 1):
        if y[i] > y[i - 1] and y[i] >= y[i + 1]:
            best = minimize_scalar(lambda v: -float(function(v)), method="bounded",
                                   bounds=(grid[i - 1], grid[i + 1]),
                                   options={"xatol": 1e-8})
            found.append(best.x)
    return np.array(found)


def mixed_green(z, gap, depair, spin_orbit):
    """Normal (g) and anomalous (f) functions of both spins at complex energy z."""
    w_up, w_dn = -1j * (z + H), -1j * (z - H)
    g_up = g_dn = np.ones_like(w_up)
    f_up = f_dn = np.zeros_like(w_up)
    for _ in range(150):
        a_up = w_up + depair * g_up + spin_orbit * g_dn
        a_dn = w_dn + depair * g_dn + spin_orbit * g_up
        b_up, b_dn = gap + spin_orbit * f_dn, gap + spin_orbit * f_up
        r_up, r_dn = np.sqrt(a_up**2 + b_up**2), np.sqrt(a_dn**2 + b_dn**2)
        change = np.max(np.abs(a_up / r_up - g_up))
        g_up, f_up, g_dn, f_dn = a_up / r_up, b_up / r_up, a_dn / r_dn, b_dn / r_dn
    assert change < 1e-12
    return g_up, g_dn, f_up, f_dn


def mixed_spin_conductance(v, gap, kt, depair, spin_orbit):
    """Broadened density of each spin from a contour sum over thermal poles."""
    n_poles, s = 80, 3e-5
    v = np.asarray(v, dtype=float)
    z = v[:, None] + 1j * np.pi * kt * (2 * np.arange(n_poles) + 1)
    plus = mixed_green(z + s, gap, depair, spin_orbit)
    minus = mixed_green(z - s, gap, depair, spin_orbit)
    top = mixed_green(v + 2j * np.pi * kt * n_poles, gap, depair, spin_orbit)
    result = []
    for spin in (0, 1):
        slope = np.sum((plus[spin] - minus[spin]) / (2 * s), axis=1)
        result.append(np.real(top[spin] - 2j * np.pi * kt * slope))
    return result


kt = KB * TEMP
gap = solve_gap(kt)
conductance = make_conductance(P_TRUE, gap, kt)

# The gap must satisfy the Matsubara form of the gap equation.
for temp in (TEMP, 0.8):
    k = KB * temp
    d = solve_gap(k)
    omega = np.pi * k * (2 * np.arange(40000) + 1)
    tc0 = np.exp(np.euler_gamma) * GAP0 / np.pi
    series = np.sum(np.real(1 / np.sqrt((omega + 1j * H)**2 + d**2)) - 1 / omega)
    assert abs(np.log(k / tc0) - 2 * np.pi * k * series) < 1e-6

# The differentiated current must equal two shifted kernels.
volts = np.linspace(-0.8, 0.8, 81)
shifted = ((1 + P_TRUE) / 2 * kernel(volts + H, gap, kt)
           + (1 - P_TRUE) / 2 * kernel(volts - H, gap, kt))
assert np.max(np.abs(conductance(volts) - shifted)) < 1e-6

# Contour sum against direct quadrature when there is no spin mixing.
up, down = mixed_spin_conductance(volts, gap, kt, 0.0, 0.0)
assert np.max(np.abs(up - kernel(volts + H, gap, kt))) < 2e-6
assert np.max(np.abs(down - kernel(volts - H, gap, kt))) < 2e-6

# Exact recovery for several temperatures, polarizations and reading energies.
worst = 0.0
for temp in (0.3, 0.4, 0.8):
    k = KB * temp
    d = solve_gap(k)
    for pol in (-0.3, 0.4, 0.9):
        g = make_conductance(pol, d, k)
        for x in (0.10, 0.25, d):
            worst = max(worst, abs(read_symmetric(g, x, H) - pol))
assert worst < 1e-5

# Reading energies from the symmetrized spectrum, which does not contain P.
inner, outer = find_maxima(lambda v: conductance(v) + conductance(-v), 0.02, 0.9, 353)
x_read, half_read = (outer + inner) / 2, (outer - inner) / 2


def contrast(x):
    return float(kernel(x + 2 * H, gap, kt) - kernel(x - 2 * H, gap, kt))


# Closed law for a wrong Zeeman splitting.
for x, half in ((x_read, half_read), (x_read, H + 0.02), (0.25, H - 0.01)):
    err = half - H
    big = kernel(x + 2 * H + err, gap, kt) - kernel(x - 2 * H - err, gap, kt)
    small = kernel(x + err, gap, kt) - kernel(x - err, gap, kt)
    law = P_TRUE * (big - small) / (big + small)
    assert abs(read_symmetric(conductance, x, half) - law) < 1e-5


# First-order law for a voltage offset, at two reading energies.
def kernel_slope(v):
    return float(kernel(v + 1e-4, gap, kt) - kernel(v - 1e-4, gap, kt)) / 2e-4


def offset_law(x):
    tails = kernel_slope(x + 2 * H) + kernel_slope(x - 2 * H)
    return ((1 - P_TRUE**2) * tails
            + 2 * (1 + P_TRUE**2) * kernel_slope(x)) / contrast(x)


for x in (x_read, 0.25):
    direct = (read_symmetric(conductance, x, H, 1e-4)
              - read_symmetric(conductance, x, H, -1e-4)) / 2e-4
    assert abs(direct - offset_law(x)) < 2e-3 * abs(direct) + 1e-4

# Noise law against random sampling, at the peaks and at the least-noise energy.
x_grid = np.linspace(0.01, gap + 2 * H, 400)
d_grid = kernel(x_grid + 2 * H, gap, kt) - kernel(x_grid - 2 * H, gap, kt)
x_quiet = x_grid[np.argmax(np.abs(d_grid))]
x_blind = brentq(contrast, gap, gap + 2 * H)
NOISE = 0.005
rng = np.random.default_rng(7)
noise_rows = []
for x in (x_read, x_quiet):
    clean = conductance(np.array([-x - H, -x + H, x - H, x + H]))
    noisy = clean[:, None] + NOISE * rng.standard_normal((4, 100000))
    sampled = np.std(four_point(*noisy))
    predicted = 2 * NOISE * np.sqrt(1 + P_TRUE**2) / abs(contrast(x))
    assert abs(sampled / predicted - 1) < 0.03
    noise_rows.append((x, contrast(x), predicted, sampled))

# Orbital depairing for a rough film thickness and diffusion constant.
THICK_NM, DIFF_CM2 = 4.0, 5.0
depair = (DIFF_CM2 * 1e-4 * (const.e * FIELD * THICK_NM * 1e-9)**2
          / (6 * const.hbar) / const.e * 1e3)
read_volts = np.array([-x_read - H, -x_read + H, x_read - H, x_read + H])


def mixed_estimate(pol, so_ratio):
    n_up, n_dn = mixed_spin_conductance(read_volts, gap, kt, depair, so_ratio * gap)
    return four_point(*((1 + pol) / 2 * n_up + (1 - pol) / 2 * n_dn))


p_depaired = mixed_estimate(P_TRUE, 0.0)
assert abs(p_depaired - P_TRUE) < 1e-5

# The solver must satisfy the coupled Maki equation.
z_test = np.linspace(-0.6, 0.6, 13) + 0.12j
gu, gd, fu, fd = mixed_green(z_test, gap, depair, 0.05 * gap)
maki = (-1j * (z_test + H) / gap + depair / gap * gu
        + 0.05 * (gd / fd - gu / fu) * fd)
assert np.max(np.abs(gu / fu - maki)) < 1e-9

so_rows = []
for ratio in (0.02, 0.05, 0.10):
    factor = mixed_estimate(P_TRUE, ratio) / P_TRUE
    assert abs(mixed_estimate(0.2, ratio) / 0.2 - factor) < 1e-5
    so_rows.append((ratio, factor))

BARRIER = 1000.0
p_sloped = read_symmetric(lambda v: conductance(v) * (1 + v / BARRIER), x_read, H)
OFFSET = 0.005
p_offset = read_symmetric(conductance, x_read, H, OFFSET)

print(f"zero-temperature gap {GAP0:.2f} meV, field {FIELD:.1f} T, true P {P_TRUE:.2f}")
print(f"temperature {TEMP:.1f} K, thermal energy {kt:.4f} meV")
print(f"Zeeman energy h {H:.4f} meV, full splitting 2h {2 * H:.4f} meV")
print(f"solved gap {gap:.5f} meV")
print(f"h / zero-temperature gap {H / GAP0:.3f}; Pauli limit {1 / np.sqrt(2):.3f}")
print(f"largest error of exact-point reading in all tests {worst:.1e}")
print(f"symmetrized maxima: inner {inner:.4f} meV, outer {outer:.4f} meV")
print(f"reading energy x {x_read:.4f} meV, apparent h {half_read:.4f} meV")
for name, v in zip(("s1", "s2", "s3", "s4"), read_volts):
    print(f"{name}: V {v:+.4f} meV, G {float(conductance(v)):.5f} (normal state = 1)")
print(f"P from these four values {four_point(*conductance(read_volts)):.5f}")
print("scan: raw = at raw maxima, sym = at symmetrized maxima, fix = x=gap, known h")
table_temps = (0.3, 0.4, 0.5, 0.6, 0.7, 0.8)
for temp in table_temps:
    k = KB * temp
    d = solve_gap(k)
    g = make_conductance(P_TRUE, d, k)
    raw = find_maxima(g, -0.9, 0.9, 721)
    sym = find_maxima(lambda v: g(v) + g(-v), 0.02, 0.9, 353)
    raw_text = f"{four_point(*g(raw)):.5f}" if len(raw) == 4 else "none"
    sym_text = "none"
    if len(sym) == 2:
        sym_text = f"{read_symmetric(g, sym.mean(), (sym[1] - sym[0]) / 2):.5f}"
    if temp == TEMP:
        assert len(raw) == 4
        raw_main = raw
    print(f"T {temp:.1f} K gap {d:.4f} meV maxima {len(raw)} "
          f"P raw {raw_text} sym {sym_text} fix {read_symmetric(g, d, H):.5f}")
print("raw maxima at main temperature (meV): "
      + ", ".join(f"{v:+.4f}" for v in raw_main))
print(f"blind reading energy (contrast D = 0) {x_blind:.4f} meV")
print(f"noise per reading {NOISE:.3f} of normal conductance")
for name, row in zip(("at x", "least noise"), noise_rows):
    print(f"{name}: x {row[0]:.4f} meV, D {row[1]:.4f}, "
          f"s_P law {row[2]:.5f}, sampled {row[3]:.5f}")
print(f"offset slope of P: at x {offset_law(x_read):.3f} per meV, "
      f"at least-noise x {offset_law(x_quiet):.3f} per meV")
print(f"P with voltage offset {OFFSET:.3f} meV: {p_offset:.5f}")
for err in (-0.02, 0.02):
    print(f"P with h wrong by {err:+.2f} meV: "
          f"{read_symmetric(conductance, x_read, H + err):.5f}")
print(f"rough film: thickness {THICK_NM:.0f} nm, diffusion {DIFF_CM2:.0f} cm2/s")
print(f"orbital depairing {depair:.4f} meV, over gap {depair / gap:.3f}")
print(f"P with orbital depairing only {p_depaired:.5f}")
for ratio, factor in so_rows:
    print(f"one third of spin-orbit rate/gap {ratio:.2f}: P_est/P {factor:.4f}, "
          f"P_est {factor * P_TRUE:.4f}")
print(f"P with linear background V/({BARRIER / 1000:.0f} eV): {p_sloped:.5f}")
print("finished without a failed check")
```

It prints:

```
zero-temperature gap 0.30 meV, field 2.5 T, true P 0.40
temperature 0.4 K, thermal energy 0.0345 meV
Zeeman energy h 0.1447 meV, full splitting 2h 0.2894 meV
solved gap 0.29856 meV
h / zero-temperature gap 0.482; Pauli limit 0.707
largest error of exact-point reading in all tests 6.7e-14
symmetrized maxima: inner 0.1995 meV, outer 0.4863 meV
reading energy x 0.3429 meV, apparent h 0.1434 meV
s1: V -0.4876 meV, G 1.61357 (normal state = 1)
s2: V -0.1982 meV, G 0.54703 (normal state = 1)
s3: V +0.1982 meV, G 1.27203 (normal state = 1)
s4: V +0.4876 meV, G 1.34397 (normal state = 1)
P from these four values 0.40000
scan: raw = at raw maxima, sym = at symmetrized maxima, fix = x=gap, known h
T 0.3 K gap 0.2997 meV maxima 4 P raw 0.40023 sym 0.40023 fix 0.40000
T 0.4 K gap 0.2986 meV maxima 4 P raw 0.40046 sym 0.40047 fix 0.40000
T 0.5 K gap 0.2959 meV maxima 4 P raw 0.40040 sym 0.40044 fix 0.40000
T 0.6 K gap 0.2914 meV maxima 3 P raw none sym 0.39167 fix 0.40000
T 0.7 K gap 0.2848 meV maxima 3 P raw none sym none fix 0.40000
T 0.8 K gap 0.2760 meV maxima 2 P raw none sym none fix 0.40000
raw maxima at main temperature (meV): -0.4876, -0.2000, +0.1993, +0.4832
blind reading energy (contrast D = 0) 0.5623 meV
noise per reading 0.005 of normal conductance
at x: x 0.3429 meV, D 1.1385, s_P law 0.00946, sampled 0.00945
least noise: x 0.0940 meV, D 1.5104, s_P law 0.00713, sampled 0.00712
offset slope of P: at x 0.130 per meV, at least-noise x -4.953 per meV
P with voltage offset 0.005 meV: 0.40093
P with h wrong by -0.02 meV: 0.41915
P with h wrong by +0.02 meV: 0.38141
rough film: thickness 4 nm, diffusion 5 cm2/s
orbital depairing 0.0127 meV, over gap 0.042
P with orbital depairing only 0.40000
one third of spin-orbit rate/gap 0.02: P_est/P 1.0486, P_est 0.4194
one third of spin-orbit rate/gap 0.05: P_est/P 1.1037, P_est 0.4415
one third of spin-orbit rate/gap 0.10: P_est/P 1.1464, P_est 0.4586
P with linear background V/(1 eV): 0.40168
finished without a failed check
```
